# Thermionic emission of a metal and its Schottky lowering: a numerical check

```python
# Result under test: thermionic current density of a metal,
#   J = A0 T^2 exp(-(W - D)/kT),  A0 = 4 pi m e k^2 / h^3,  D = sqrt(F) in atomic units,
# W: work function, T: temperature, F: field pulling electrons outward,
# D: Schottky lowering of the barrier by the image potential -1/(4x).
# Algebra in atomic units; printed numbers in eV, nm, MV/cm, K, A/cm^2.
import numpy as np
from scipy import constants as C
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, minimize_scalar
from scipy.special import hankel1

HARTREE = C.physical_constants["Hartree energy in eV"][0]
BOHR_M = C.physical_constants["Bohr radius"][0]
BOHR_NM = BOHR_M * 1e9
FIELD_AU = C.physical_constants["atomic unit of electric field"][0] / 1e8  # MV/cm
CURRENT_AU = C.physical_constants["atomic unit of current"][0] / BOHR_M**2 / 1e4
K_EV = C.k / C.e

# Example parameters
T = 2500.0            # K
W_eV = 4.5            # work function
F_MVcm = 0.01         # applied field
depth_eV = 10.0       # inner potential below the vacuum level
gap_m = 1e-3          # planar gap for the space-charge estimate
alpha = 5e-5          # eV/K, assumed temperature coefficient of W
image_shift_nm = 0.1  # assumed distance of the image plane outside the field plane (zero of the applied potential)

kT = K_EV * T / HARTREE
W = W_eV / HARTREE
F = F_MVcm / FIELD_AU
depth = depth_eV / HARTREE
E_fermi = depth - W
A0 = 4 * np.pi * C.m_e * C.e * C.k**2 / C.h**3 / 1e4   # A/(cm^2 K^2)


def richardson(barrier_eV, temp):
    return A0 * temp**2 * np.exp(-barrier_eV / (K_EV * temp))


def kspace_current(barrier, mass, kt):
    """Flux of occupied inner states that can escape, summed in momentum space.
    barrier: top above the chemical potential; mass: inner band mass."""
    t, w = np.polynomial.legendre.leggauss(80)
    u, w = (t + 1) / 2, w / 2
    kp_max = np.sqrt(80 * kt)
    kp = (kp_max * u)[:, None]
    kmin2 = 2 * mass * (barrier + E_fermi) + (mass - 1) * kp**2
    assert np.all(kmin2 > 0)
    lo, hi = np.sqrt(kmin2), np.sqrt(kmin2 + 80 * mass * kt)
    kx = lo + (hi - lo) * u[None, :]
    energy = (kx**2 + kp**2) / (2 * mass) - E_fermi
    occupied = 1 / (np.exp(energy / kt) + 1)
    inner = np.sum(occupied * kx / mass * w[None, :] * (hi - lo), axis=1)
    return 2 / (2 * np.pi)**3 * np.sum(2 * np.pi * kp[:, 0] * inner * w) * kp_max


# Current formula and its independence of the inner mass
J0 = richardson(W_eV, T)
mass_currents = {m: kspace_current(W, m, kT) * CURRENT_AU for m in (0.5, 1.0, 2.0)}
for value in mass_currents.values():
    assert abs(value / J0 - 1) < 1e-7
assert round(A0) == 120

# First Fermi correction, on a low barrier of 3 kT where it is visible
ratio_low = kspace_current(3 * kT, 1.0, kT) / (kT**2 / (2 * np.pi**2) * np.exp(-3))
assert abs(ratio_low - (1 - np.exp(-3) / 4 + np.exp(-6) / 9)) < 1e-5

# Image law: the induced charge cancels the potential inside the metal
t_nodes, t_weights = np.polynomial.legendre.leggauss(200)
ang = np.pi / 4 * (t_nodes + 1)
ang_w = np.pi / 4 * t_weights
phi = 2 * np.pi * np.arange(200) / 200


def ring_charge(height):
    """Radii and charges of rings of the induced surface charge."""
    rho = height * np.tan(ang)
    sigma = -height / (2 * np.pi * (height**2 + rho**2)**1.5)
    return rho, sigma * 2 * np.pi * rho * height / np.cos(ang)**2 * ang_w


rho, charge = ring_charge(1.0)
for a, b in ((0.5, 0.7), (1.5, 1.0)):
    dist = np.sqrt(rho[:, None]**2 + a**2 - 2 * a * rho[:, None] * np.cos(phi) + b**2)
    total = np.sum(charge * np.mean(1 / dist, axis=1)) + 1 / np.hypot(a, 1 + b)
    assert abs(total) < 1e-7


def attraction(height):
    r, q = ring_charge(height)
    return -np.sum(q * height / (r**2 + height**2)**1.5)


work = quad(attraction, 2.0, np.inf)[0]
assert abs(work - 1 / (4 * 2.0)) < 1e-7


# Barrier top found numerically in SI units
def barrier_top(field_MVcm, shift_nm=0.0):
    field = field_MVcm * 1e8

    def depth_below_vacuum(log_x):
        x = np.exp(log_x)
        return C.e / (16 * np.pi * C.epsilon_0 * x) + field * (x + shift_nm * 1e-9)
    best = minimize_scalar(depth_below_vacuum, bounds=(np.log(1e-11), np.log(1e-5)),
                           method="bounded", options={"xatol": 1e-10})
    return best.fun, np.exp(best.x) * 1e9


def lowering(field_MVcm):
    return np.sqrt(field_MVcm / FIELD_AU) * HARTREE


def top_position(field_MVcm):
    return BOHR_NM / (2 * np.sqrt(field_MVcm / FIELD_AU))


fields = (0.01, 0.1, 1.0, 10.0)
for f in fields:
    d_num, x_num = barrier_top(f)
    assert abs(d_num / lowering(f) - 1) < 1e-7
    assert abs(x_num / top_position(f) - 1) < 1e-4
D = lowering(F_MVcm)
JF = richardson(W_eV - D, T)
shift_effect = barrier_top(F_MVcm, image_shift_nm)[0] - barrier_top(F_MVcm)[0]
assert abs(shift_effect - F_MVcm * 1e8 * image_shift_nm * 1e-9) < 1e-9

# Schottky slope from numerical barriers and momentum-space currents
J_a, J_b = [kspace_current(W - barrier_top(f)[0] / HARTREE, 1.0, kT)
            for f in (F_MVcm, 4 * F_MVcm)]
slope = np.log(J_b / J_a) / (np.sqrt(4 * F) - np.sqrt(F))
assert abs(slope * kT - 1) < 1e-5

# Richardson plot when W = W0 + alpha T
W0_eV = W_eV - alpha * T
temps = np.array([2400.0, 2600.0])
logs = [np.log(kspace_current((W0_eV + alpha * s) / HARTREE, 1.0, K_EV * s / HARTREE)
               * CURRENT_AU / s**2) for s in temps]
plot_slope = (logs[1] - logs[0]) / (1 / temps[1] - 1 / temps[0])
plot_W = -plot_slope * K_EV
plot_A = np.exp(logs[0] - plot_slope / temps[0])
assert abs(plot_W - W0_eV) < 1e-6
assert abs(plot_A / (A0 * np.exp(-alpha / K_EV)) - 1) < 1e-5


# Chemical potential of the electron gas at fixed density
def density_error(mu):
    value = quad(lambda e: np.sqrt(e) / (np.exp((e - mu) / kT) + 1), 0,
                 E_fermi + 40 * kT, points=[mu], epsabs=1e-12, epsrel=1e-11,
                 limit=300)[0]
    return value - 2 / 3 * E_fermi**1.5


mu_shift = brentq(density_error, 0.9 * E_fermi, 1.1 * E_fermi, xtol=1e-13) - E_fermi
assert abs(mu_shift / (-np.pi**2 * kT**2 / (12 * E_fermi)) - 1) < 0.01


# Quantum transmission of the image barrier with field, cut off at the inner potential
def quantum_emission(field):
    """Ratio of quantum to classical emission, and share from below the top."""
    width = 5 * field**0.75
    panels = [(-width, 0, 16), (0, width, 16), (width, width + 18 * kT, 24)]
    eps, wts = [], []
    for lo, hi, n in panels:
        t, w = np.polynomial.legendre.leggauss(n)
        eps.append(lo + (hi - lo) * (t + 1) / 2)
        wts.append(w * (hi - lo) / 2)
    eps, wts = np.concatenate(eps), np.concatenate(wts)
    energy = eps - np.sqrt(field)
    n = len(energy)
    x_far, x_cut = 6 / np.sqrt(field), 1 / (4 * depth)
    k = np.sqrt(2 * (energy + 1 / (4 * x_far) + field * x_far))
    dk = (field - 1 / (4 * x_far**2)) / k
    psi = 1 / np.sqrt(k) + 0j
    start = np.concatenate([psi, (1j * k - dk / (2 * k)) * psi])

    def rhs(x, y):
        return np.concatenate([y[n:], 2 * (-1 / (4 * x) - field * x - energy) * y[:n]])
    sol = solve_ivp(rhs, (x_far, x_cut), start, method="DOP853",
                    rtol=1e-9, atol=1e-11, t_eval=[x_cut])
    assert sol.success
    psi, dpsi = sol.y[:n, -1], sol.y[n:, -1]
    q = np.sqrt(2 * (energy + depth))
    incoming = abs((psi + dpsi / (1j * q)) / 2)**2
    reflected = abs((psi - dpsi / (1j * q)) / 2)**2
    transmission = 1 / (q * incoming)
    assert np.max(abs(transmission + reflected / incoming - 1)) < 1e-4
    part = wts * transmission * np.exp(-eps / kT) / kT
    return part.sum(), part[:16].sum() / part.sum()


quantum = [quantum_emission(f / FIELD_AU) for f in fields]
z = np.sqrt(1 / (2 * depth))
h0, h1 = hankel1(0, z), hankel1(1, z)
threshold_reflection = abs(h1 + 1j * h0)**2 / abs(h1 - 1j * h0)**2
assert abs(quantum[0][0] - (1 - threshold_reflection)) < 0.01
assert 0.9 < quantum[0][0] < 1
assert all(quantum[i + 1][1] > quantum[i][1] for i in range(3))


def step_transmission(y):
    r = np.sqrt(y * kT / (y * kT + depth))
    return 4 * r / (1 + r)**2


sharp_step = quad(lambda y: step_transmission(y) * np.exp(-y), 0, 40, limit=200)[0]
assert sharp_step < 0.6 < quantum[0][0]

# Space charge in a planar gap at fixed voltage
voltage = F_MVcm * 1e8 * gap_m
speed_factor = np.sqrt(2 * C.e / C.m_e)


def gap_for(cathode_field, current_SI):
    K = current_SI / (C.epsilon_0 * speed_factor)
    return quad(lambda s: 2 * s / np.sqrt(cathode_field**2 + 4 * K * s),
                0, np.sqrt(voltage), epsabs=1e-14, epsrel=1e-10)[0]


J_limit = 4 / 9 * C.epsilon_0 * speed_factor * voltage**1.5 / gap_m**2 / 1e4
assert abs(gap_for(0.0, J_limit * 1e4) / gap_m - 1) < 1e-6
assert JF < J_limit
cathode_field = brentq(lambda f: gap_for(f, JF * 1e4) - gap_m,
                       1e-3 * F_MVcm * 1e8, F_MVcm * 1e8) / 1e8
space_loss = 1 - np.exp((lowering(cathode_field) - D) / (K_EV * T))

print(f"Richardson constant A0 = {A0:.3f} A/(cm^2 K^2)")
print(f"temperature T = {T:.0f} K")
print(f"thermal energy kT = {K_EV * T:.5f} eV")
print(f"work function W = {W_eV:.2f} eV")
print(f"W/kT = {W / kT:.3f}")
print(f"Boltzmann factor exp(-W/kT) = {np.exp(-W / kT):.4e}")
print(f"A0 T^2 = {A0 * T**2:.4e} A/cm^2")
print(f"current without field = {J0:.4f} A/cm^2")
for m, value in mass_currents.items():
    print(f"momentum-space current, inner mass {m:.1f} = {value:.4f} A/cm^2")
print(f"applied field F = {F_MVcm:.2f} MV/cm")
print(f"Schottky lowering = {D:.5f} eV")
print(f"distance of barrier top = {top_position(F_MVcm):.3f} nm")
print(f"field enhancement factor = {JF / J0:.4f}")
print(f"current with field = {JF:.4f} A/cm^2")
print("Scan: field MV/cm | lowering eV | top nm | classical factor")
for f in fields:
    print(f"  {f:5.2f} | {lowering(f):.4f} | {top_position(f):.3f} | "
          f"{np.exp(lowering(f) / (K_EV * T)):.4g}")
print("Scan: field MV/cm | quantum/classical current | share below top")
for f, (factor, share) in zip(fields, quantum):
    print(f"  {f:5.2f} | {factor:.4f} | {share:.4f}")
print(f"inner potential below vacuum = {depth_eV:.1f} eV")
print(f"zero-energy, zero-field image reflection = {threshold_reflection:.4f}")
print(f"mean transmission of a sharp step = {sharp_step:.4f}")
print(f"relative Fermi correction = {-np.exp(-(W_eV - D) / (K_EV * T)) / 4:.2e}")
print(f"Fermi energy of the gas = {E_fermi * HARTREE:.2f} eV")
print(f"thermal shift of chemical potential = {mu_shift * HARTREE:.5f} eV")
print(f"current factor from that shift = {np.exp(mu_shift / kT):.4f}")
print(f"assumed coefficient alpha = {alpha:.1e} eV/K")
print(f"Richardson-plot energy W0 = {plot_W:.4f} eV")
print(f"apparent Richardson constant = {plot_A:.2f} A/(cm^2 K^2)")
print(f"assumed shift of image plane relative to field plane = {image_shift_nm:.2f} nm")
print(f"extra lowering from that shift = {shift_effect:.2e} eV")
print(f"gap = {gap_m * 1e3:.1f} mm")
print(f"gap voltage = {voltage:.0f} V")
print(f"space-charge limit = {J_limit:.3f} A/cm^2")
print(f"cathode field with space charge = {cathode_field:.5f} MV/cm")
print(f"current loss by space charge = {100 * space_loss:.3f} percent")
print(f"current factor for W higher by 0.1 eV = {np.exp(-0.1 / (K_EV * T)):.4f}")
print(f"current factor for T higher by 25 K = {richardson(W_eV - D, T + 25) / JF:.4f}")
print("OK")
```

Printed output:

```
Richardson constant A0 = 120.173 A/(cm^2 K^2)
temperature T = 2500 K
thermal energy kT = 0.21543 eV
work function W = 4.50 eV
W/kT = 20.888
Boltzmann factor exp(-W/kT) = 8.4801e-10
A0 T^2 = 7.5108e+08 A/cm^2
current without field = 0.6369 A/cm^2
momentum-space current, inner mass 0.5 = 0.6369 A/cm^2
momentum-space current, inner mass 1.0 = 0.6369 A/cm^2
momentum-space current, inner mass 2.0 = 0.6369 A/cm^2
applied field F = 0.01 MV/cm
Schottky lowering = 0.03795 eV
distance of barrier top = 18.973 nm
field enhancement factor = 1.1926
current with field = 0.7596 A/cm^2
Scan: field MV/cm | lowering eV | top nm | classical factor
   0.01 | 0.0379 | 18.973 | 1.193
   0.10 | 0.1200 | 6.000 | 1.745
   1.00 | 0.3795 | 1.897 | 5.821
  10.00 | 1.2000 | 0.600 | 262.5
Scan: field MV/cm | quantum/classical current | share below top
   0.01 | 0.9652 | 0.0015
   0.10 | 0.9693 | 0.0076
   1.00 | 0.9294 | 0.0382
  10.00 | 0.9774 | 0.2482
inner potential below vacuum = 10.0 eV
zero-energy, zero-field image reflection = 0.0360
mean transmission of a sharp step = 0.3834
relative Fermi correction = -2.53e-10
Fermi energy of the gas = 5.50 eV
thermal shift of chemical potential = -0.00696 eV
current factor from that shift = 0.9682
assumed coefficient alpha = 5.0e-05 eV/K
Richardson-plot energy W0 = 4.3750 eV
apparent Richardson constant = 67.27 A/(cm^2 K^2)
assumed shift of image plane relative to field plane = 0.10 nm
extra lowering from that shift = 1.00e-04 eV
gap = 1.0 mm
gap voltage = 1000 V
space-charge limit = 7.381 A/cm^2
cathode field with space charge = 0.00938 MV/cm
current loss by space charge = 0.555 percent
current factor for W higher by 0.1 eV = 0.6286
current factor for T higher by 25 K = 1.2523
OK
```
